# Diffraction contrast of a basal stacking fault in hexagonal crystals: a program that tests the result

```python
# Result under test: a basal fault with displacement R = (1/3)[1-100] changes
# the Fourier coefficient V_g of the crystal potential by exp(-i*alpha), with
# alpha = 2*pi*g.R: zero for g = 11-20 (invisible), 2*pi/3 for g = 10-10.
# Two-beam fault contrast at the Bragg condition:
#   dI = -sin(alpha/2)^2 * sin(2*pi*t1/xi) * sin(2*pi*t2/xi)
# t1, t2: crystal thickness above and below the fault; xi: extinction distance.
# Lengths are in nm; intensities are fractions of the incident intensity.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

# Round model inputs, roughly in the regime of a 4H-SiC foil
a, c = 0.31, 1.0
voltage = 200e3
thickness, depth = 225.0, 100.0
incline_deg = 4.0
# extinction distances, keyed by h^2 + h*k + k^2
xi = {1: 150.0, 3: 70.0, 4: 340.0, 9: 150.0}
absorption_ratio = 0.05      # xi / xi'; mean amplitude falls as exp(-pi*z/xi')
deviation_w = 0.2            # s * xi

energy = const.e * voltage
momentum = np.sqrt(2 * const.m_e * energy
                   + (energy / const.c) ** 2)
wavelength = const.h / momentum * 1e9

a1 = np.array([a, 0.0])
a2 = np.array([-a / 2, a * np.sqrt(3) / 2])
a3 = -(a1 + a2)
reciprocal = np.linalg.inv(np.array([a1, a2])).T


def g_vector(h, k):
    return h * reciprocal[0] + k * reciprocal[1]


def direction(u, v, t):
    return u * a1 + v * a2 + t * a3


R = direction(1, -1, 0) / 3
no_shift = np.zeros(2)
assert abs(np.linalg.norm(R) - a / np.sqrt(3)) < 1e-12

# --- Phase from quadrature of a displaced periodic potential ---
frac = np.arange(30) / 30
points = (frac[:, None, None] * a1 + frac[None, :, None] * a2)


def potential(shift):
    total = np.zeros(points.shape[:2])
    for m in range(-4, 6):
        for n in range(-4, 6):
            delta = points - (m * a1 + n * a2 + shift)
            total += np.exp(-np.sum(delta**2, axis=2) / (2 * 0.05**2))
    return total


def fourier(values, g):
    return np.mean(values * np.exp(-2j * np.pi * (points @ g)))


perfect_potential = potential(no_shift)
reflections = {"11-20": (1, 1, -2), "-2110": (-2, 1, 1),
               "1-210": (1, -2, 1), "10-10": (1, 0, -1),
               "01-10": (0, 1, -1), "1-100": (1, -1, 0)}
shifts = [(1, -1, 0), (0, 1, -1), (-1, 0, 1)]
phase_rows = []
for name, hki in reflections.items():
    g = g_vector(hki[0], hki[1])
    ratios = []
    for uvt in shifts:
        ratio = (fourier(potential(direction(*uvt) / 3), g)
                 / fourier(perfect_potential, g))
        index_product = np.dot(hki, uvt) / 3
        assert abs(ratio - np.exp(-2j * np.pi * index_product)) < 1e-8
        ratios.append(ratio)
    # the three equivalent displacements give one phase factor
    assert max(abs(r - ratios[0]) for r in ratios) < 1e-8
    visible = abs(ratios[0] - 1) > 1e-6
    assert visible == (name in ("10-10", "01-10", "1-100"))
    phase = round(-np.degrees(np.angle(ratios[0])), 1) + 0.0
    phase_rows.append((name, np.dot(hki, shifts[0]) / 3, phase))

# --- Layer sums of the polytypes; site s sits at s*R ---
stackings = {"2H": [0, 1], "4H": [1, 2, 1, 0], "6H": [0, 1, 2, 0, 2, 1]}


def layer_sum(stack, g, l=0):
    return abs(sum(np.exp(-2j * np.pi * (s * (g @ R) + l * j / len(stack)))
                   for j, s in enumerate(stack)))


g10, g11 = g_vector(1, 0), g_vector(1, 1)
sums10 = {p: layer_sum(s, g10) for p, s in stackings.items()}
sums11 = {p: layer_sum(s, g11) for p, s in stackings.items()}
sums6h = [layer_sum(stackings["6H"], g10, l) for l in range(4)]
assert sums10["2H"] > 0.5 and sums10["4H"] > 0.5
assert sums10["6H"] < 1e-10 and max(sums6h) > 0.5


# --- Closed two-beam formula ---
def formula_contrast(g, xi_g, t1, t2):
    alpha = 2 * np.pi * (g @ R)
    return (-np.sin(alpha / 2) ** 2 * np.sin(2 * np.pi * t1 / xi_g)
            * np.sin(2 * np.pi * t2 / xi_g))


# --- Propagation through the real layer sequence, 4H with a fault ---
stack4 = stackings["4H"]
faulted_stack = [(s + 1) % 3 for s in stack4]
joined = stack4 + faulted_stack + faulted_stack
assert all(p != q for p, q in zip(joined, joined[1:]))


def layer_contrast(g, xi_g, t1, t2, scale):
    """Enlarge xi and thickness by scale at fixed layer spacing."""
    theta = np.pi * c / (layer_sum(stack4, g) * xi_g * scale)

    def period(extra):
        product = np.eye(2, dtype=complex)
        for s in stack4:
            f = np.exp(-2j * np.pi * (s + extra) * (g @ R))
            product = expm(1j * theta * np.array([[0, np.conj(f)],
                                                [f, 0]])) @ product
        return product

    n1, n2 = round(t1 * scale / c), round(t2 * scale / c)
    top = np.linalg.matrix_power(period(0), n1)[:, 0]
    out = [abs((np.linalg.matrix_power(period(e), n2) @ top)[1]) ** 2
           for e in (1, 0)]
    return out[0] - out[1]


# Finite layer coupling makes an error that falls as 1/scale.
for t1 in (40.0, 75.0, 100.0, 160.0):
    for t_total in (225.0, 260.0):
        t2 = t_total - t1
        for g, xi_g in ((g10, xi[1]), (g11, xi[3])):
            found = layer_contrast(g, xi_g, t1, t2, 100)
            assert abs(found - formula_contrast(g, xi_g, t1, t2)) < 3e-3
layer_actual = layer_contrast(g10, xi[1], depth, thickness - depth, 1)


# --- Many-beam propagation; first beam is incident, second is observed ---
def beam_matrix(beams, k_t, shift, absorb):
    size = len(beams)
    H = np.zeros((size, size), dtype=complex)
    for i, (h, k) in enumerate(beams):
        g = g_vector(h, k)
        s = -wavelength * (k_t @ g + g @ g / 2)
        H[i, i] = 2 * s + 1j * absorb / xi[1]
        for j, (p, q) in enumerate(beams):
            if i != j:
                dh, dk = h - p, k - q
                key = dh * dh + dh * dk + dk * dk
                phase = np.exp(-2j * np.pi * (g_vector(dh, dk) @ shift))
                H[i, j] = (1 + 1j * absorb) * phase / xi[key]
    return H


def intensities(beams, t1, w=0.0, absorb=0.0, side_tilt=0.0):
    """Observed intensity with and without the fault."""
    g = g_vector(*beams[1])
    h, k = beams[1]
    s = w / xi[h * h + h * k + k * k]
    normal = np.array([-g[1], g[0]]) / np.linalg.norm(g)
    k_t = (-g / 2 - s * g / (wavelength * (g @ g))
           + normal * np.sin(side_tilt) / wavelength)
    upper = beam_matrix(beams, k_t, no_shift, absorb)
    lower = beam_matrix(beams, k_t, R, absorb)
    wave = expm(1j * np.pi * upper * t1)[:, 0]
    t2 = thickness - t1
    return [abs((expm(1j * np.pi * H * t2) @ wave)[1]) ** 2
            for H in (lower, upper)]


depth_grid = np.arange(0.0, thickness + 1, 5.0)


def contrast_and_peak(beams, **options):
    at_depth = np.subtract(*intensities(beams, depth, **options))
    peak = max(abs(np.subtract(*intensities(beams, t, **options)))
               for t in depth_grid)
    return at_depth, peak


two10, two11 = [(0, 0), (1, 0)], [(0, 0), (1, 1)]
fault10, perfect10 = intensities(two10, depth)
fault11, perfect11 = intensities(two11, depth)
ideal = contrast_and_peak(two10)
assert abs(ideal[0] - formula_contrast(g10, xi[1], depth,
                                       thickness - depth)) < 1e-10
blind_depth = xi[1] / 2
blind = np.subtract(*intensities(two10, blind_depth))
assert abs(blind) < 1e-10
for t1 in (20.0, 30.0, 55.0):
    first = np.subtract(*intensities(two10, t1))
    second = np.subtract(*intensities(two10, t1 + xi[1] / 2))
    assert abs(first - second) < 1e-10 and abs(first) > 0.1

# --- Examples of neglected effects ---
# The four-beam row is not converged: a longer row changes the contrast further.
# The 11-20 side-beam value holds only for these four beams and this tilt.
absorbed = contrast_and_peak(two10, absorb=absorption_ratio)
deviated = contrast_and_peak(two10, w=deviation_w)
row10 = contrast_and_peak([(0, 0), (1, 0), (-1, 0), (2, 0)])
for result in (absorbed, deviated, row10):
    assert result[1] > 0.2
zero11 = contrast_and_peak(two11, w=deviation_w, absorb=absorption_ratio)
assert zero11[1] < 1e-10
incline = np.radians(incline_deg)
leak11 = contrast_and_peak([(0, 0), (1, 1), (1, 0), (0, 1)],
                           side_tilt=incline)
assert 1e-8 < leak11[1] < 0.05
tilt_mrad = deviation_w / xi[1] / np.linalg.norm(g10) * 1e3
fringe = xi[1] / 2 / np.tan(incline)

print(f"Model lattice a, c: {a:.2f}, {c:.2f} nm")
print(f"Displacement length |R|: {np.linalg.norm(R):.4f} nm")
print(f"Electron energy: {voltage / 1e3:.0f} keV")
print(f"Electron wavelength: {wavelength:.6f} nm")
print(f"|g| for 10-10: {np.linalg.norm(g10):.3f} 1/nm")
print(f"|g| for 11-20: {np.linalg.norm(g11):.3f} 1/nm")
print("Reflection, g.R, phase by quadrature (deg, modulo 360):")
for name, product, phase in phase_rows:
    print(f"  {name:>6}  {product:+.4f}  {phase:+.1f}")
b_edge = np.dot((1, 1, -2), (0, 1, -1)) / 3
print(f"g.b, 11-20 with partial (1/3)[01-10]: {b_edge:.1f}")
print("Layer sum magnitude per cell, 10-10 and 11-20:")
for p in stackings:
    print(f"  {p}: {sums10[p]:.3f}, {sums11[p]:.3f}")
print("6H layer sum, 10-1l, l=0..3:",
      ", ".join(f"{v:.3f}" for v in sums6h))
print(f"Extinction distance 10-10: {xi[1]:.0f} nm")
print(f"Extinction distance 11-20: {xi[3]:.0f} nm")
print(f"Extinction distance 20-20: {xi[4]:.0f} nm")
print(f"Extinction distance 30-30: {xi[9]:.0f} nm")
print(f"Foil thickness, fault depth: {thickness:.0f}, {depth:.0f} nm")
print(f"10-10 intensity, perfect: {perfect10:.4f}")
print(f"10-10 intensity, faulted: {fault10:.4f}")
print(f"10-10 contrast: {ideal[0]:+.4f}")
print(f"10-10 largest contrast on 5 nm depth grid: {ideal[1]:.4f}")
print(f"11-20 intensity, perfect: {perfect11:.4f}")
print(f"11-20 intensity, faulted: {fault11:.4f}")
print(f"First blind depth for 10-10: {blind_depth:.0f} nm")
print(f"Fault inclination: {incline_deg:.0f} deg")
print(f"Fringe spacing in image: {fringe:.0f} nm")
print("Neglected effects: contrast at fault depth, largest on grid")
print(f"  absorption ratio {absorption_ratio:.2f}, 10-10: "
      f"{absorbed[0]:+.4f}, {absorbed[1]:.4f}")
print(f"  deviation s*xi = {deviation_w:.1f}, 10-10: "
      f"{deviated[0]:+.4f}, {deviated[1]:.4f}")
print(f"  tilt giving that deviation: {tilt_mrad:.3f} mrad")
print(f"  four beams of 10-10 row: {row10[0]:+.4f}, {row10[1]:.4f}")
print(f"  discrete layers, 10-10, at fault depth: {layer_actual:+.4f}")
print(f"  11-20 with side beams: {leak11[0]:+.1e}, {leak11[1]:.1e}")
print("PASS")
```

Output:

```
Model lattice a, c: 0.31, 1.00 nm
Displacement length |R|: 0.1790 nm
Electron energy: 200 keV
Electron wavelength: 0.002508 nm
|g| for 10-10: 3.725 1/nm
|g| for 11-20: 6.452 1/nm
Reflection, g.R, phase by quadrature (deg, modulo 360):
   11-20  +0.0000  +0.0
   -2110  -1.0000  +0.0
   1-210  +1.0000  +0.0
   10-10  +0.3333  +120.0
   01-10  -0.3333  -120.0
   1-100  +0.6667  -120.0
g.b, 11-20 with partial (1/3)[01-10]: 1.0
Layer sum magnitude per cell, 10-10 and 11-20:
  2H: 1.000, 2.000
  4H: 1.000, 4.000
  6H: 0.000, 6.000
6H layer sum, 10-1l, l=0..3: 0.000, 1.732, 3.000, 3.464
Extinction distance 10-10: 150 nm
Extinction distance 11-20: 70 nm
Extinction distance 20-20: 340 nm
Extinction distance 30-30: 150 nm
Foil thickness, fault depth: 225, 100 nm
10-10 intensity, perfect: 1.0000
10-10 intensity, faulted: 0.4375
10-10 contrast: -0.5625
10-10 largest contrast on 5 nm depth grid: 0.7418
11-20 intensity, perfect: 0.3887
11-20 intensity, faulted: 0.3887
First blind depth for 10-10: 75 nm
Fault inclination: 4 deg
Fringe spacing in image: 1073 nm
Neglected effects: contrast at fault depth, largest on grid
  absorption ratio 0.05, 10-10: -0.3899, 0.5672
  deviation s*xi = 0.2, 10-10: -0.3869, 0.8580
  tilt giving that deviation: 0.358 mrad
  four beams of 10-10 row: -0.5010, 0.6869
  discrete layers, 10-10, at fault depth: -0.5758
  11-20 with side beams: +1.9e-03, 6.8e-03
PASS
```
